\section*{Premises and conventions}

I derive the depth to which one precursor pulse of atomic layer deposition coats a narrow gap, and the factor by which a carrier gas shortens that depth. The gap lies between two parallel plates a distance $H$ apart. The coordinate $x$ runs into the gap from its mouth at $x=0$, and $z$ is normal to the plates. The plates are unbounded in width and towards large $x$. Gas and plates share one constant temperature $T$, and $k$ is Boltzmann's constant.

A precursor molecule has mass $m$, a carrier molecule has mass $M$, and their reduced mass is $\mu=mM/(m+M)$. The number densities are $n$ for the precursor and $N$ for the carrier. For Maxwell distributions at rest, the mean speed of the precursor and the mean relative speed of a precursor and a carrier molecule are
\begin{equation}\label{speeds}
\bar v=\sqrt{\frac{8kT}{\pi m}},\qquad \bar g=\sqrt{\frac{8kT}{\pi\mu}} .
\end{equation}

I work from seven premises.
\begin{itemize}
\item[P1.] The gas is ideal and the precursor is dilute, $n\ll N$. I take the carrier to be Maxwellian and at rest, with the uniform density $N=P/kT$, where $P$ is the total pressure.
\item[P2.] Precursor and carrier molecules collide as elastic hard spheres whose centres are a distance $\sigma$ apart at contact. Their velocities before a collision are uncorrelated.
\item[P3.] A precursor molecule that strikes a plate is either bound there or re-emitted diffusely, with zero mean velocity along the plate.
\item[P4.] As a closure, I give the precursor in the gas, including the molecules arriving at the plates, a Maxwell distribution at temperature $T$ with density $n(x,t)$ and drift velocity $u(x,t)$ along $x$. Both are uniform across the gap.
\item[P5.] The flow is slow. I keep terms of first order in $u/\bar v$ and drop the time derivative of the momentum density from the momentum balance.
\item[P6.] The reaction is irreversible and self-limiting. A plate can bind $q$ molecules per unit area, of which the fraction $\theta(x,t)$ is in place, and an arriving molecule is bound with probability $s(1-\theta)$, with constant $s$. By-products take no part, and $H$ stays constant during the pulse.
\item[P7.] At $t=0$ the plates are bare and the gap holds no precursor. The precursor partial pressure $p_0(t)=n(0,t)kT$ is prescribed at the mouth. A purge follows the pulse and lasts until the gap is again empty of precursor, which I write as $t\to\infty$. The time integral of $n$ is finite and tends to zero far inside the gap.
\end{itemize}

The exposure is the time integral of the precursor partial pressure at the mouth,
\begin{equation}\label{exposure}
E=\int_0^\infty p_0(t)\,dt .
\end{equation}
When I vary $P$ at fixed exposure, I add or remove carrier and leave this integral unchanged. All results below hold under P1 to P7. In particular, the transport coefficients and the rule for combining them are those of the closure P4.

\section*{Friction at the plates}

I obtain the diffusion coefficient from the rate at which the drifting precursor loses momentum along $x$. Collisions between two precursor molecules conserve the total momentum of the precursor, so the losses to be counted are those to the plates and to the carrier.

By P4 the velocity component $v_z$ has a Gaussian distribution with zero mean and variance $kT/m$. The number of molecules that arrive at one plate per unit area and time is therefore
\begin{equation}\label{arrival}
\Gamma=n\int_0^\infty v_z\sqrt{\frac{m}{2\pi kT}}\,e^{-mv_z^2/2kT}\,dv_z
=n\sqrt{\frac{kT}{2\pi m}}=\frac{n\bar v}{4}.
\end{equation}
The Maxwell distribution factorises in the three velocity components. Selecting the molecules that reach a plate thus leaves the distribution of $v_x$ unchanged, and they bring a mean momentum $mu$ each along $x$. By P3 none of this momentum returns to the gas on average, whether the molecule is bound or re-emitted. The loss is consequently independent of $s$ and of $\theta$.

A slice of the gap has two units of plate area for every $H$ units of volume. The force of the plates on the precursor, per unit volume, is then
\begin{equation}\label{wall}
F_w=-\frac{2}{H}\,\Gamma\,mu=-\zeta_w\,nu,\qquad \zeta_w=\frac{m\bar v}{2H}.
\end{equation}
The coefficient $\zeta_w$ is the friction per molecule and per unit drift velocity. It does not contain the carrier density.

\section*{Friction against the carrier}

I begin with one collision. Let $\mathbf g$ be the velocity of the precursor molecule relative to the carrier molecule, $g$ its magnitude and $b$ the impact parameter. At contact the line of centres makes an angle $\psi$ with $\mathbf g$, where $\sin\psi=b/\sigma$. An elastic collision reverses the component of $\mathbf g$ along that line, so the precursor molecule receives an impulse of magnitude $2\mu g\cos\psi$.

The part of this impulse perpendicular to $\mathbf g$ averages to zero over the azimuth of the impact. The remaining part is directed against $\mathbf g$ and has magnitude $2\mu g\cos^2\psi=2\mu g(1-b^2/\sigma^2)$. Summing over impact parameters, I find
\begin{equation}\label{impact}
\int_0^\sigma 2\mu g\left(1-\frac{b^2}{\sigma^2}\right)2\pi b\,db=\pi\sigma^2\mu g .
\end{equation}
For a given relative velocity, collisions with impact parameter in $db$ occur at the rate $nNg\,2\pi b\,db$ per unit volume. The force of the carrier on the precursor, per unit volume and along $x$, is therefore
\begin{equation}\label{force}
F_c=-nN\pi\sigma^2\mu\,\langle g\,g_x\rangle ,
\end{equation}
where the brackets average over the distribution of $\mathbf g$.

By P1, P2 and P4, $\mathbf g$ is the difference of two independent Gaussian vectors. It is itself Gaussian, with mean $u$ along $x$ and with variance $kT/m+kT/M=kT/\mu$ in each component. Expanding its distribution to first order in $u$, as P5 prescribes, gives
\begin{equation}\label{expand}
f(\mathbf g)=f_0(g)\left(1+\frac{\mu u g_x}{kT}\right),\qquad
f_0(g)=\left(\frac{\mu}{2\pi kT}\right)^{3/2}e^{-\mu g^2/2kT}.
\end{equation}
The term of order zero contributes nothing to $\langle g\,g_x\rangle$, because the integrand is odd in $g_x$. In the first-order term the isotropy of $f_0$ lets me replace $g_x^2$ by $g^2/3$. The moment I need is
\begin{equation}\label{third}
\langle g^3\rangle_0=4\pi\int_0^\infty g^5f_0(g)\,dg
=\frac{4}{\sqrt\pi}\left(\frac{2kT}{\mu}\right)^{3/2}=\frac{4kT}{\mu}\,\bar g .
\end{equation}
Hence $\langle g\,g_x\rangle=(\mu u/3kT)\langle g^3\rangle_0=\tfrac43\bar g u$, and \eqref{force} becomes
\begin{equation}\label{carrier}
F_c=-\zeta_c\,nu,\qquad \zeta_c=\frac43\pi\sigma^2N\mu\bar g .
\end{equation}
This friction is proportional to the carrier density and does not contain the gap height.

\section*{Adding the two resistances}

The momentum balance of the precursor, averaged across the gap, reads
\begin{equation}\label{momentum}
\frac{\partial(mnu)}{\partial t}+\frac{\partial}{\partial x}\left(nkT+mnu^2\right)=F_w+F_c .
\end{equation}
P5 removes the time derivative and the term in $u^2$. What remains is a balance between the gradient of the partial pressure and the two frictions, $kT\,\partial n/\partial x=-(\zeta_w+\zeta_c)nu$. Solving for the particle flux $J=nu$, I obtain Fick's law,
\begin{equation}\label{fick}
J=-D\frac{\partial n}{\partial x},\qquad D=\frac{kT}{\zeta_w+\zeta_c}.
\end{equation}

I define the Knudsen coefficient $D_K=kT/\zeta_w$ as the value of $D$ with the carrier friction removed, and the molecular coefficient $D_m=kT/\zeta_c$ as its value with the wall friction removed. Since the two forces act on the same drift and add, the reciprocals of the coefficients add:
\begin{equation}\label{bosanquet}
\frac1D=\frac1{D_K}+\frac1{D_m}.
\end{equation}
This is the Bosanquet relation. To write out its two terms I use $kT/m=\pi\bar v^2/8$ and $kT/\mu=\pi\bar g^2/8$ from \eqref{speeds}, together with $N=P/kT$:
\begin{equation}\label{coefficients}
D_K=\frac{\pi}{4}\,\bar vH,\qquad
D_m=\frac{3\bar g}{32\sigma^2N}=\frac{3\bar g\,kT}{32\sigma^2P}.
\end{equation}
So $D_K$ is independent of the total pressure, while $D_m$ varies as $1/P$. With $\bar g/\bar v=\sqrt{1+m/M}$, their ratio defines a crossover pressure $P_*$:
\begin{equation}\label{crossover}
\frac{D_K}{D_m}=\frac{P}{P_*},\qquad
P_*=\frac{3kT}{8\pi\sigma^2H}\sqrt{1+\frac mM}.
\end{equation}

The same ratio can be expressed through a mean free path. A precursor molecule meets carrier molecules at the mean rate $N\pi\sigma^2\bar g$. I define its mean free path $\lambda$ as $\bar v$ divided by this rate, and the Knudsen number as $\mathrm{Kn}=\lambda/H$. Substitution in \eqref{crossover} gives
\begin{equation}\label{knudsen}
\lambda=\frac{\bar v}{N\pi\sigma^2\bar g},\qquad
\frac{D_K}{D_m}=\frac83\,\frac{M}{m+M}\,\frac1{\mathrm{Kn}} .
\end{equation}
By transition flow I mean the range around $P=P_*$, where the two frictions are comparable.

\section*{The coverage left by the pulse}

By P6 and \eqref{arrival}, each plate binds $s(1-\theta)n\bar v/4$ molecules per unit area and time. The two plates have the same coverage by symmetry. The balance of bound molecules and the balance of molecules in the gas are
\begin{equation}\label{langmuir}
q\frac{\partial\theta}{\partial t}=\frac{s\bar v}{4}\,n\,(1-\theta),
\end{equation}
\begin{equation}\label{continuity}
\frac{\partial n}{\partial t}=D\frac{\partial^2n}{\partial x^2}-\frac{2q}{H}\frac{\partial\theta}{\partial t}.
\end{equation}
In \eqref{continuity} I have used \eqref{fick} with constant $D$, which is justified because $N$, $T$ and $H$ are uniform. The factor $2/H$ is again the plate area per unit volume.

I integrate both equations over the pulse and the purge. Dividing \eqref{langmuir} by $1-\theta$ makes its left side the time derivative of $-q\ln(1-\theta)$. The plates start bare, so the final coverage, which I denote from here on by $\theta(x)$, is
\begin{equation}\label{coverage}
\theta(x)=1-e^{-w(x)},\qquad w(x)=\frac{s\bar v}{4q}\,\Phi(x),\qquad
\Phi(x)=\int_0^\infty n(x,t)\,dt .
\end{equation}
I call $\Phi$ the local dose and $w$ the reduced dose.

The left side of \eqref{continuity} integrates to $n(x,\infty)-n(x,0)$, which vanishes by P7. The diffusion term integrates to $D\,d^2\Phi/dx^2$, and the last term to $-2q\theta(x)/H$. Thus
\begin{equation}\label{dose}
D\frac{d^2\Phi}{dx^2}=\frac{2q}{H}\,\theta(x),\qquad
\Phi(0)=\frac{E}{kT},\qquad \Phi(\infty)=0 .
\end{equation}
The storage of precursor in the gas has dropped out because the gap is empty at the start and at the end. The pulse enters \eqref{dose} through $E$ alone, so pulses of different shape and equal exposure leave the same coverage.

Multiplying \eqref{dose} by $s\bar v/(4qD)$ and inserting \eqref{coverage}, I obtain a closed equation for the reduced dose,
\begin{equation}\label{reduced}
\ell^2\frac{d^2w}{dx^2}=1-e^{-w},\qquad w(0)=w_0,\qquad w(\infty)=0,
\end{equation}
with the two parameters
\begin{equation}\label{parameters}
\ell=\sqrt{\frac{2HD}{s\bar v}},\qquad w_0=\frac{s\bar vE}{4qkT}.
\end{equation}
The length $\ell$ contains the diffusion coefficient and not the exposure. The number $w_0$ contains the exposure and not the diffusion coefficient.

Since $w\ge0$, the right side of \eqref{reduced} is non-negative and $w$ is convex. A convex function that tends to zero at infinity from above is non-increasing, and its slope tends to zero. I multiply \eqref{reduced} by $dw/dx$ and integrate from $x$ to infinity, where both $w$ and its slope vanish. Taking the negative root gives
\begin{equation}\label{first}
\ell\frac{dw}{dx}=-\sqrt{2G(w)},\qquad G(w)=w-1+e^{-w}.
\end{equation}
The function $G$ is positive for $w>0$, because $G(0)=0$ and $G'(w)=1-e^{-w}>0$.

Separating the variables now gives the whole profile. The coverage has fallen to a chosen value $\theta$ where the reduced dose equals $w_\theta=-\ln(1-\theta)$. For $w_\theta<w_0$ this happens at the depth
\begin{equation}\label{profile}
x_\theta=\ell\int_{w_\theta}^{w_0}\frac{dw}{\sqrt{2G(w)}} .
\end{equation}
Near $w=0$ the function $G$ behaves as $w^2/2$, so the integral diverges logarithmically as $w_\theta\to0$. The solution therefore extends over all $x\ge0$ and meets the condition at infinity.

A second measure of depth is the length of fully covered plate that would hold the same number of molecules. Integrating \eqref{reduced} over $x$ and using \eqref{first} at the mouth, I find it in closed form:
\begin{equation}\label{equivalent}
x_{\mathrm{eq}}=\int_0^\infty\theta\,dx=-\ell^2\frac{dw}{dx}\bigg|_{x=0}=\ell\sqrt{2G(w_0)} .
\end{equation}

\section*{The diffusion-limited depth}

I call the coating diffusion-limited when $w_0\gg1$, which by \eqref{coverage} means that the mouth receives far more than the dose that brings it near saturation. For this limit I introduce the length
\begin{equation}\label{depth}
x_d=\ell\sqrt{2w_0}=\sqrt{\frac{HDE}{qkT}} ,
\end{equation}
from which the sticking probability has cancelled. Equation \eqref{equivalent} then reads
\begin{equation}\label{approach}
\frac{x_{\mathrm{eq}}}{x_d}=\sqrt{\frac{G(w_0)}{w_0}}=\sqrt{1-\frac{1-e^{-w_0}}{w_0}} ,
\end{equation}
and this tends to one as $w_0$ grows.

The depth of each coverage level has the same limit. Both $x_\theta/\ell$ and $x_d/\ell$ diverge with $w_0$, and their derivatives with respect to $w_0$ are $1/\sqrt{2G(w_0)}$ and $1/\sqrt{2w_0}$. By l'H\^opital's rule,
\begin{equation}\label{limit}
\lim_{w_0\to\infty}\frac{x_\theta}{x_d}=\lim_{w_0\to\infty}\sqrt{\frac{w_0}{G(w_0)}}=1
\qquad(0<\theta<1).
\end{equation}
By \eqref{profile}, the distance between two given coverage levels is $\ell$ times a number independent of $w_0$. On the scale of $x_d$ the profile therefore becomes a step, with saturated plates before $x_d$ and bare plates beyond it.

I can recover \eqref{depth} directly from this step. Setting $\theta=1$ in \eqref{dose} for $x<x_d$, and requiring that the dose and its slope vanish at the front, gives
\begin{equation}\label{parabola}
\Phi(x)=\frac{q}{HD}\,(x_d-x)^2 .
\end{equation}
The condition $\Phi(0)=E/kT$ then yields $x_d^2=HDE/(qkT)$, in agreement with \eqref{depth}.

\section*{The penalty of the carrier gas}

As a reference I take the depth with the carrier friction removed, at the same $H$, $T$, $q$ and $E$. Putting $D=D_K$ in \eqref{depth} and using \eqref{coefficients}, I have
\begin{equation}\label{reference}
x_K=\sqrt{\frac{HD_KE}{qkT}}=H\sqrt{\frac{\pi\bar vE}{4qkT}} .
\end{equation}
Equation \eqref{bosanquet} can be written $D=D_K/(1+D_K/D_m)$. Inserting this in \eqref{depth} and using \eqref{crossover} gives the result:
\begin{equation}\label{result}
\boxed{\;x_d=\frac{x_K}{\sqrt{1+D_K/D_m}}=\frac{x_K}{\sqrt{1+P/P_*}}\;}
\end{equation}
at fixed precursor exposure.

The same factor applies at finite $w_0$. At fixed exposure the total pressure leaves $w_0$ unchanged and enters \eqref{profile} and \eqref{equivalent} through $\ell\propto\sqrt D$. If $\theta_K(x)$ is the profile without carrier friction, the profile with it is
\begin{equation}\label{compression}
\theta(x)=\theta_K\!\left(x\sqrt{1+P/P_*}\right).
\end{equation}
The carrier thus compresses the whole profile towards the mouth by one factor, whatever the sticking probability. The coverage at the mouth stays the same, while the width of the front and the total uptake shrink in proportion to the depth.

To see how the dependence on pressure develops, I take the logarithmic derivative of \eqref{result}:
\begin{equation}\label{slope}
\frac{d\ln x_d}{d\ln P}=-\frac12\,\frac{P}{P+P_*}.
\end{equation}
The exponent is near zero for $P\ll P_*$, equals $-1/4$ at the crossover, and tends to $-1/2$ for $P\gg P_*$. In this last range $D_m\ll D_K$, molecular diffusion controls the transport, and
\begin{equation}\label{molecular}
x_d\simeq x_K\sqrt{\frac{P_*}{P}}=\sqrt{\frac{3\bar gHE}{32\sigma^2qP}}\;\propto\;P^{-1/2}.
\end{equation}
The ratio of \eqref{result} to this asymptote is $(1+P_*/P)^{-1/2}$. The dependence on the gap height changes as well: $x_K$ is proportional to $H$, whereas \eqref{molecular} is proportional to $\sqrt H$.

I define the fractional loss of depth as $\delta=1-x_d/x_K$. The function $(1+P/P_*)^{-1/2}$ is convex in $P$ and lies above its tangent at $P=0$, so $\delta\le P/2P_*$. Inverting \eqref{result} gives the total pressure at which a prescribed loss is reached,
\begin{equation}\label{tolerance}
P_\delta=P_*\left[\frac1{(1-\delta)^2}-1\right].
\end{equation}
In particular, the depth is halved at $P=3P_*$. Because $P_*\propto1/H$, the loss for a given gas pair and temperature depends on pressure and gap height through the product $PH$.

The loss can be made up by a larger exposure. Solving \eqref{depth} for $E$, I find that a diffusion-limited front reaches a prescribed depth $L$ when
\begin{equation}\label{needed}
E=\frac{4qkT}{\pi\bar v}\left(\frac LH\right)^2\left(1+\frac P{P_*}\right).
\end{equation}
At a given gap height, the required exposure is quadratic in the depth $L$ and linear in the total pressure.

The condition of fixed exposure is needed for the law \eqref{molecular}. If I instead hold the precursor mole fraction $y$ and the pulse duration $t_p$ fixed, then $E=yPt_p$ rises with the pressure, and \eqref{depth} becomes
\begin{equation}\label{fraction}
x_d^2=\frac{HD_K\,y\,t_p}{qkT}\,\frac{PP_*}{P+P_*}.
\end{equation}
Under that condition the depth increases with $P$ and tends to a constant, because the growth of the exposure cancels the fall of $D_m$.

\section*{Numerical illustration}

I take trimethylaluminium in nitrogen at a total pressure $P=1$ mbar, in a gap of height $H=500$ nm, at $T=500$ K. I treat the precursor as single $\mathrm{Al(CH_3)_3}$ molecules with $m=72.09$ amu, and for $\mathrm{N_2}$ I use $M=28.01$ amu. The pulse is rectangular, with $p_0=0.01$ mbar for $t_p=4$ s. The exposure is then $E=4.0$ Pa\,s, and the mole fraction at the mouth is $0.010$.

Three parameters are assumed: the collision distance $\sigma=0.5$ nm, the saturation density $q=4$ nm$^{-2}$ and the sticking probability $s=0.01$. The numbers that follow belong to the hard-sphere model with these assumed values.

The mean speeds \eqref{speeds} are $\bar v=383$ m/s and $\bar g=724$ m/s. From \eqref{coefficients} I get $D_K=1.505$ cm$^2$/s and $D_m=188$ cm$^2$/s, which combine to $D=1.493$ cm$^2$/s. The mean free path is $\lambda=46.5$ $\mu$m, so $\mathrm{Kn}=93.0$. The crossover pressure \eqref{crossover} is $P_*=125$ mbar, and $D_K/D_m=0.0080$.

The reduced dose at the mouth is $w_0=139$, which puts the pulse in the diffusion-limited range. Equations \eqref{reference} and \eqref{result} give
\begin{equation}\label{numbers}
x_K=104.4\ \mu\mathrm{m},\qquad x_d=104.0\ \mu\mathrm{m}.
\end{equation}
The coated depth is $208$ gap heights, and the carrier costs $0.40$\,\% of the reference depth. With $\ell=6.24$ $\mu$m, the full profile \eqref{profile} reaches half coverage at $102.6$ $\mu$m, and \eqref{equivalent} gives $x_{\mathrm{eq}}=103.6$ $\mu$m. Both lie within 2\,\% of $x_d$.

Keeping the gap and the pulse unchanged and adding nitrogen, I obtain from \eqref{result} and \eqref{slope} the following values.
\begin{center}
\begin{tabular}{ccccc}
\hline
$P$ (mbar) & $D_K/D_m$ & $x_d/x_K$ & $x_d$ ($\mu$m) & $d\ln x_d/d\ln P$\\
\hline
$1$ & $0.008$ & $0.996$ & $104.0$ & $-0.004$\\
$10$ & $0.080$ & $0.962$ & $100.4$ & $-0.037$\\
$100$ & $0.802$ & $0.745$ & $77.8$ & $-0.223$\\
$1000$ & $8.024$ & $0.333$ & $34.8$ & $-0.445$\\
\hline
\end{tabular}
\end{center}

By \eqref{tolerance}, the loss reaches $\delta=0.1$ at $29.2$ mbar, and the depth is halved at $374$ mbar. At $1$ mbar the model gap is controlled by friction at the plates and loses $0.40$\,\% of its depth to the carrier. Its depth approaches the $P^{-1/2}$ law at total pressures well above $125$ mbar.